\section*{Premises and conventions}

(P1) I take $N$ spins of equal quantum number $S\ge 1/2$ on the sites of a Bravais lattice, in a periodic box of volume $V$. The spin operators are dimensionless, commute on different sites, and on one site obey
\begin{equation}
[S_i^x,S_i^y]=\mathrm{i}S_i^z \quad\text{(and cyclic)},\qquad \mathbf S_i^2=X\equiv S(S+1).
\label{eq:spin}
\end{equation}

(P2) The spins interact through isotropic exchange,
\begin{equation}
H_0=-\sum_{i<j}J_{ij}P_{ij},\qquad P_{ij}\equiv\mathbf S_i\cdot\mathbf S_j .
\label{eq:H}
\end{equation}
Each pair is counted once, and a positive coupling favours parallel spins. The couplings are real and independent of temperature, with $J_{ij}=J_{ji}$ and $J_{ii}=0$. Each site has $z_n$ neighbours in its $n$th shell, to which it is coupled with strength $J_n$. Finitely many shells are coupled, and at least one $J_n$ differs from zero. The box is wider than three times the longest bond, so the neighbours of a site are distinct and a closed path of three bonds cannot wind round the box.

(P3) A spin carries the magnetic moment $-g\mu_B\mathbf S_i$. I point the $z$ axis against the applied field $B$, so that the total moment along the field is $g\mu_BM$ and the full Hamiltonian is
\begin{equation}
H=H_0-g\mu_BBM,\qquad M\equiv\sum_iS_i^z .
\end{equation}

(P4) The spins are in canonical equilibrium at temperature $T$, with $\beta=1/kT$, $k$ Boltzmann's constant and $Z=\operatorname{Tr}e^{-\beta H}$. Thermal averages are written $\langle\cdots\rangle$. The heat capacity $C_{\rm mag}$ is that of the whole box at $B=0$, and $\chi$ is the dimensionless SI volume susceptibility at $B=0$.

I abbreviate the lattice sums of the couplings as
\begin{equation}
A_p\equiv\sum_jJ_{ij}^{\,p}=\sum_nz_nJ_n^{\,p},\qquad
W\equiv\sum_{j,l}J_{ij}J_{jl}J_{li}.
\label{eq:sums}
\end{equation}
By translation invariance neither depends on the site $i$. The sum $W$ runs over the closed three-step walks that start from $i$.

\section*{The cumulant expansion}

For any operator $Q$ I define the infinite-temperature average $\langle Q\rangle_0=\operatorname{Tr}Q/(2S+1)^N$. In zero field,
\begin{equation}
Z=(2S+1)^N\langle e^{-\beta H_0}\rangle_0 .
\end{equation}
The last factor is a finite sum of exponentials in $\beta$ and equals 1 at $\beta=0$. Its logarithm is therefore analytic in a disc about $\beta=0$, and the Taylor series there defines the cumulants $\kappa_r$:
\begin{equation}
\ln Z=N\ln(2S+1)+\sum_{r\ge1}\frac{(-\beta)^r}{r!}\,\kappa_r .
\label{eq:cum}
\end{equation}
Every order symbol below refers to an expansion about $\beta=0$ at fixed $N$. With the moments $m_r=\langle H_0^r\rangle_0$, I insert $y=-\beta m_1+\beta^2m_2/2-\beta^3m_3/6+\cdots$ into $\ln(1+y)=y-y^2/2+y^3/3-\cdots$ and compare powers of $\beta$:
\begin{equation}
\kappa_1=m_1,\qquad \kappa_2=m_2-m_1^2,\qquad \kappa_3=m_3-3m_1m_2+2m_1^3 .
\label{eq:kappa}
\end{equation}

The energy is $U=-\partial\ln Z/\partial\beta$. Since the couplings do not depend on temperature and $d\beta/dT=-k\beta^2$,
\begin{equation}
C_{\rm mag}=\frac{dU}{dT}=k\beta^2\frac{\partial^2\ln Z}{\partial\beta^2}
=k\left[\beta^2\kappa_2-\beta^3\kappa_3+O(\beta^4)\right].
\label{eq:Ccum}
\end{equation}

\section*{The susceptibility from the zero-field partition function}

The commutators in \eqref{eq:spin} give
\begin{equation}
[S_i^z+S_j^z,P_{ij}]
=\mathrm{i}\left(S_i^yS_j^x-S_i^xS_j^y\right)+\mathrm{i}\left(S_i^xS_j^y-S_i^yS_j^x\right)=0 ,
\end{equation}
so $M$ commutes with $H_0$. The same calculation holds for the other two components of the total spin, so $H_0$ is invariant under a common rotation of all spins.

Because $M$ and $H_0$ commute, the Boltzmann operator factorises as $e^{-\beta H_0}e^{hM}$ with $h=\beta g\mu_BB$. Differentiating $\langle M\rangle=\operatorname{Tr}(Me^{-\beta H_0}e^{hM})/Z$ then gives $\partial\langle M\rangle/\partial h=\langle M^2\rangle-\langle M\rangle^2$. A rotation by $\pi$ about the $x$ axis reverses $M$ and leaves $H_0$ unchanged, so $\langle M\rangle=0$ at $B=0$. Hence
\begin{equation}
\chi=\frac{\mu_0g\mu_B}{V}\left.\frac{\partial\langle M\rangle}{\partial B}\right|_{B=0}
=\frac{\mu_0(g\mu_B)^2\beta}{V}\sum_{i,j}\langle S_i^zS_j^z\rangle .
\end{equation}
From here on all thermal averages are taken in zero field. Rotational invariance makes the three Cartesian components equivalent, so $\langle(S_i^z)^2\rangle=X/3$ and $\langle S_i^zS_j^z\rangle=\langle P_{ij}\rangle/3$ for $i\ne j$. Translation invariance turns the sum over $i$ into a factor $N$, and I obtain
\begin{equation}
\chi=\frac{C}{T}\left[1+\frac1X\sum_{j\ne i}\langle P_{ij}\rangle\right],\qquad
C\equiv\frac NV\,\frac{\mu_0g^2\mu_B^2X}{3k}.
\label{eq:chi}
\end{equation}
This defines the Curie constant $C$, which has the dimension of temperature.

To get the correlations, I treat the coupling of every pair as an independent variable, including the pairs whose lattice value is zero. Cyclicity of the trace gives $\partial\operatorname{Tr}H_0^r/\partial J_{ij}=-r\operatorname{Tr}(P_{ij}H_0^{r-1})$, whether or not $P_{ij}$ commutes with $H_0$. Summing the exponential series yields
\begin{equation}
\langle P_{ij}\rangle=\frac1\beta\,\frac{\partial\ln Z}{\partial J_{ij}},
\label{eq:deriv}
\end{equation}
where the lattice values are inserted after the differentiation. Both $\chi$ and $C_{\rm mag}$ thus follow from the zero-field cumulants, evaluated for arbitrary couplings.

\section*{Traces on one site}

The trace over a product space factorises, so the average $\langle\cdots\rangle_0$ of a product of spin operators is a product of single-site averages. I need those with one, two and three factors.

A trace is unchanged by a rotation, which is a unitary transformation. A rotation by $\pi$ about a coordinate axis reverses the two spin components perpendicular to it. Applying this to each axis, I find that a product of components has zero trace unless the numbers of factors $S^x$, $S^y$ and $S^z$ are all even or all odd. A single factor therefore averages to zero. Two factors must be equal to survive, and three factors must all be different.

Rotations by $\pi/2$ show that the three squares have the same average. Their sum is $X$, so each average is $X/3$.

For three factors I use the rotation by $\pi/2$ about $z$ that sends $S^x$ to $S^y$ and $S^y$ to $-S^x$. It gives $\langle S^xS^yS^z\rangle_0=-\langle S^yS^xS^z\rangle_0$, and therefore
\begin{equation}
2\langle S^xS^yS^z\rangle_0=\langle[S^x,S^y]S^z\rangle_0
=\mathrm{i}\langle(S^z)^2\rangle_0=\frac{\mathrm{i}X}{3}.
\end{equation}
Cyclicity of the trace fixes the remaining orderings. With Cartesian indices $a,b,c$ and the Levi-Civita symbol $\epsilon_{abc}$, the results are
\begin{equation}
\langle S^a\rangle_0=0,\qquad
\langle S^aS^b\rangle_0=\frac X3\,\delta_{ab},\qquad
\langle S^aS^bS^c\rangle_0=\frac{\mathrm{i}X}{6}\,\epsilon_{abc}.
\label{eq:traces}
\end{equation}

\section*{The first three cumulants}

The moment $m_r$ is a sum of averages of products of $r$ operators $P_{ij}$. I regard each operator as a bond joining the sites $i$ and $j$. If some site is touched by a single bond, it contributes a factor $\langle S^a\rangle_0=0$ and the product drops out.

\emph{One bond.} Both ends are touched once, so $m_1=0$. By \eqref{eq:kappa} it follows that $\kappa_1=0$, $\kappa_2=m_2$ and $\kappa_3=m_3$.

\emph{Two bonds.} Two different bonds leave at least two sites touched once, so the surviving terms have the same bond twice. For these,
\begin{equation}
\langle P_{ij}^2\rangle_0=\sum_{a,b}\langle S_i^aS_i^b\rangle_0\langle S_j^aS_j^b\rangle_0
=3\left(\frac X3\right)^2=\frac{X^2}{3},
\end{equation}
and the second cumulant is
\begin{equation}
\kappa_2=\frac{X^2}{3}\sum_{i<j}J_{ij}^2 .
\label{eq:k2}
\end{equation}

\emph{Three bonds.} There are three cases. If the same bond occurs three times, I use $\sum_{a,b,c}\epsilon_{abc}^2=6$ to get
\begin{equation}
\langle P_{ij}^3\rangle_0=\left(\frac{\mathrm{i}X}{6}\right)^2\sum_{a,b,c}\epsilon_{abc}^2=-\frac{X^2}{6}.
\end{equation}
If one bond occurs twice and another once, the latter has an end that is touched once, and the term vanishes. If all three bonds differ, they involve at least three sites, while their six ends can touch at most three sites twice each. The bonds must then form a triangle, for which
\begin{equation}
\langle P_{ij}P_{jl}P_{li}\rangle_0=\left(\frac X3\right)^3\sum_{a,b,c}\delta_{ab}\delta_{bc}\delta_{ca}=\frac{X^3}{9}.
\end{equation}
Each corner of the triangle carries two spin operators, and their average in \eqref{eq:traces} is symmetric in its indices. The $3!=6$ orderings of the three bonds in $H_0^3$ therefore contribute equally. Including the sign $(-1)^3$ from \eqref{eq:H},
\begin{equation}
-\kappa_3=-\frac{X^2}{6}\sum_{i<j}J_{ij}^3+\frac{2X^3}{3}\sum_{i<j<l}J_{ij}J_{jl}J_{li}.
\label{eq:k3}
\end{equation}

Inserting \eqref{eq:k2} and \eqref{eq:k3} into \eqref{eq:cum}, I have for arbitrary couplings
\begin{equation}
\begin{split}
\ln Z={}&N\ln(2S+1)+\frac{\beta^2X^2}{6}\sum_{i<j}J_{ij}^2\\
&+\beta^3\left[\frac{X^3}{9}\sum_{i<j<l}J_{ij}J_{jl}J_{li}-\frac{X^2}{36}\sum_{i<j}J_{ij}^3\right]+O(\beta^4).
\end{split}
\label{eq:lnZ}
\end{equation}

\section*{The heat-capacity tail}

I now give the couplings their lattice values. Summing $A_p$ over all sites counts each pair twice. Summing $W$ over all sites counts each triangle six times, from three starting corners and in two directions. Thus
\begin{equation}
\sum_{i<j}J_{ij}^{\,p}=\frac N2A_p,\qquad
\sum_{i<j<l}J_{ij}J_{jl}J_{li}=\frac N6W .
\end{equation}
The cumulants become $\kappa_2=NX^2A_2/6$ and $-\kappa_3=N(X^3W/9-X^2A_3/12)$, both proportional to $N$. Equation \eqref{eq:Ccum} then reads
\begin{equation}
\frac{C_{\rm mag}}{Nk}=\frac{\Lambda_2}{T^2}+\frac{\Lambda_3}{T^3}+O(T^{-4}),
\label{eq:tail}
\end{equation}
with
\begin{equation}
\Lambda_2=\frac{X^2}{6k^2}\sum_nz_nJ_n^2,\qquad
\Lambda_3=\frac{1}{k^3}\left(\frac{X^3W}{9}-\frac{X^2A_3}{12}\right).
\label{eq:Lambda}
\end{equation}
For a single shell the leading term is $zJ^2X^2/(6k^2T^2)$. The amplitude $\Lambda_2$ is a sum of squares, so it is positive and independent of the signs of the couplings. The second term of \eqref{eq:tail} stands to the first in the ratio $\Lambda_3/(\Lambda_2T)$.

\section*{The Curie--Weiss constant}

I apply \eqref{eq:deriv} to \eqref{eq:lnZ}. The triangles that contain the pair $ij$ are labelled by their third corner $l$, and the terms $l=i$ and $l=j$ vanish because $J_{ii}=0$. This gives
\begin{equation}
\langle P_{ij}\rangle=\frac{\beta X^2}{3}J_{ij}
+\beta^2\left[\frac{X^3}{9}\sum_lJ_{il}J_{lj}-\frac{X^2}{12}J_{ij}^2\right]+O(\beta^3).
\label{eq:corr}
\end{equation}
For \eqref{eq:chi} I need the sum over $j\ne i$. The terms in $J_{ij}$ and $J_{ij}^2$ give $A_1$ and $A_2$. In the remaining term the second step may end anywhere except at the starting site, so
\begin{equation}
\sum_{j\ne i}\sum_lJ_{il}J_{lj}=\sum_lJ_{il}\,(A_1-J_{li})=A_1^2-A_2 .
\end{equation}
Equation \eqref{eq:chi} becomes
\begin{equation}
\frac{\chi T}{C}=1+\frac{\beta X}{3}A_1
+\beta^2\left[\frac{X^2}{9}A_1^2-\left(\frac{X^2}{9}+\frac{X}{12}\right)A_2\right]+O(\beta^3).
\end{equation}
I write this as
\begin{equation}
\chi=\frac CT\left[1+\frac\theta T+\frac{\theta^2-b}{T^2}+O(T^{-3})\right],
\label{eq:chiseries}
\end{equation}
where
\begin{equation}
k\theta=\frac X3\sum_nz_nJ_n,\qquad
b=\frac{X(4X+3)}{36k^2}A_2=\frac{4X+3}{6X}\,\Lambda_2 .
\label{eq:theta}
\end{equation}
Inverting the bracket with $(1+y)^{-1}=1-y+y^2-\cdots$, I find that the terms in $\theta^2$ cancel:
\begin{equation}
\frac C\chi=T-\theta+\frac bT+O(T^{-2}).
\label{eq:inverse}
\end{equation}
The first two terms are the Curie--Weiss law $\chi=C/(T-\theta)$. The Curie--Weiss constant $\theta$ is therefore the temperature at which the high-temperature asymptote of $1/\chi$ crosses zero. Since $b>0$, the inverse susceptibility approaches this asymptote from above. The constant $\theta$ is linear in the couplings, so shells of opposite sign can cancel in it while $\Lambda_2$ stays positive.

Equations \eqref{eq:tail}, \eqref{eq:chiseries} and \eqref{eq:inverse} hold under (P1)--(P4) as expansions about $1/T=0$, for any $S$ and either sign of each coupling. The coefficients $\theta$, $b$, $\Lambda_2$ and $\Lambda_3$ do not depend on $N$. If the Hamiltonian is written as $-2\sum_{i<j}J'_{ij}P_{ij}$, the substitution $J_n=2J'_n$ gives $k\theta=(2X/3)\sum_nz_nJ'_n$ and $k^2\Lambda_2=(2X^2/3)\sum_nz_n(J'_n)^2$.

\section*{Two shells}

For two shells I set $z=z_1+z_2$ and $\Delta=J_1-J_2$. Expanding the squares gives the identity $zA_2-A_1^2=z_1z_2\Delta^2$. With $A_1=3k\theta/X$ and $A_2=6k^2\Lambda_2/X^2$ it becomes
\begin{equation}
\Delta^2=\frac{3k^2}{z_1z_2X^2}\left(2z\Lambda_2-3\theta^2\right).
\label{eq:Delta}
\end{equation}
The left side cannot be negative, so $\Lambda_2\ge3\theta^2/(2z)$, with equality when $J_1=J_2$. Solving $A_1=z_1J_1+z_2J_2$ together with the definition of $\Delta$, I obtain
\begin{equation}
J_1=\frac1z\left(\frac{3k\theta}{X}+z_2\Delta\right),\qquad
J_2=\frac1z\left(\frac{3k\theta}{X}-z_1\Delta\right).
\label{eq:J12}
\end{equation}
The Curie--Weiss constant and the tail amplitude thus determine both couplings up to the choice of sign of $\Delta$.

\section*{Numerical illustration: a two-shell model of EuO}

I place spins $S=7/2$, for which $X=15.75$, on the europium sites of rock-salt EuO, with the compiled lattice constant $a=5.144$~\AA\ (S\"ollinger 2010). These sites form a face-centred cubic lattice with four sites per cubic cell, so $N/V=4/a^3=29.4$~nm$^{-3}$. As assumed parameters I take $g=2$, $J_1/k=1.2$~K and $J_2/k=0.2$~K, in the convention of \eqref{eq:H}. The magnetic results below belong to this model.

In units of $a/2$, the first shell consists of $(\pm1,\pm1,0)$ and its permutations, so $z_1=12$. The second consists of $(\pm2,0,0)$ and its permutations, so $z_2=6$.

To find $W$ I count closed three-step walks. The first neighbour $(1,1,0)$ shares four first neighbours with the origin, namely $(1,0,\pm1)$ and $(0,1,\pm1)$, which gives $12\times4=48$ walks of weight $J_1^3$. The second neighbour $(2,0,0)$ also shares four first neighbours with the origin, namely $(1,\pm1,0)$ and $(1,0,\pm1)$. The long step can come first, second or third, which gives $3\times6\times4=72$ walks of weight $J_1^2J_2$. Two long steps end at a point with even coordinates whose sum is a multiple of four, and such a point lies in neither shell, so no walk with two or three long steps closes. Hence
\begin{equation}
A_p=12J_1^{\,p}+6J_2^{\,p},\qquad W=48J_1^3+72J_1^2J_2 .
\end{equation}

Equations \eqref{eq:chi}, \eqref{eq:theta} and \eqref{eq:Lambda} now give
\begin{equation}
\begin{aligned}
C&=4.83\ \mathrm{K}, & \theta&=81.9\ \mathrm{K}, & b&=506\ \mathrm{K}^2,\\
\Lambda_2&=724\ \mathrm{K}^2, & \Lambda_3/\Lambda_2&=61.5\ \mathrm{K}. & &
\end{aligned}
\end{equation}
The second shell supplies $7.7$\,\% of $\theta$ and $1.4$\,\% of $\Lambda_2$. Its share of the tail is the smaller one because the ratio $J_2/J_1$ enters there squared.

The opposite sign of $\Delta$ in \eqref{eq:J12} gives $J_1/k=0.533$~K and $J_2/k=1.53$~K, with the same $\theta$, $b$ and $\Lambda_2$. This second pair has $\Lambda_3/\Lambda_2=22.5$~K, so the $T^{-3}$ term of the heat capacity distinguishes it from the assumed pair.

For the assumed pair at $T=300$~K, the Curie--Weiss law and the leading tail give
\begin{equation}
\frac{C}{T-\theta}=0.0222,\qquad \frac{\Lambda_2}{T^2}=0.00805
\end{equation}
for $\chi$ and $C_{\rm mag}/Nk$ respectively. The next term of \eqref{eq:inverse} is $b/T=1.69$~K, which raises $C/\chi$ by $0.77$\,\%. The next term of \eqref{eq:tail} raises the heat capacity by $21$\,\%. At this temperature the first correction to the model's heat-capacity tail, of relative order $1/T$, is thus more than ten times as large in relative terms as the first correction to its Curie--Weiss law, of relative order $1/T^2$.